# Why spin-orbit hopping leaves the triplet of two dangling bonds unsplit

## 1. The false splitting

Suppose a pair of dangling bonds shows a small triplet splitting at zero magnetic field, and spin-orbit coupling is known to tilt the spin of an electron hopping between them. It is tempting to keep isotropic exchange, add the antisymmetric exchange that the tilt produces, and fit the splitting. For the silicon pair treated below this recipe predicts 0.128 μeV, or 31 MHz. The same hopping model, solved in full, gives zero. The fit would return a spin-orbit strength from a splitting that has another cause.

The error is the omission of a third exchange term, whose contribution is as large as the one kept.

## 2. Model and allowed hopping

Each site $j=1,2$ has one orbital with two spin states, and the pair holds two electrons. With $c_j=(c_{j\uparrow},c_{j\downarrow})^T$,

$$H=\sum_j\left[\varepsilon_j n_j+U_j n_{j\uparrow}n_{j\downarrow}\right]+Vn_1n_2+\left(c_1^\dagger Tc_2+\text{h.c.}\right).$$

Here $T$ is a $2\times2$ spin matrix. The interactions see charge, not spin direction.

Time reversal is antiunitary and sends $c_j\to i\sigma_yc_j$. It therefore sends $T$ to $(i\sigma_y)^\dagger T^*(i\sigma_y)=\sigma_yT^*\sigma_y$, and symmetry requires this to equal $T$. Write $T=a_0+\mathbf a\cdot\boldsymbol\sigma$ with complex coefficients. Since $\sigma_y\boldsymbol\sigma^*\sigma_y=-\boldsymbol\sigma$, the condition reads $a_0^*=a_0$ and $-\mathbf a^*=\mathbf a$. Hence

$$T=t_0+i\,\mathbf t\cdot\boldsymbol\sigma,\qquad t_0,\mathbf t\ \text{real}.$$

Because $(\mathbf t\cdot\boldsymbol\sigma)^2=|\mathbf t|^2$,

$$TT^\dagger=t_0^2+|\mathbf t|^2\equiv\tau^2 .$$

So $T$ is a number times a spin rotation:

$$T=\tau W,\quad W=e^{i\theta\,\mathbf n\cdot\boldsymbol\sigma},\quad \cos\theta=\frac{t_0}{\tau},\quad \sin\theta=\frac{|\mathbf t|}{\tau},\quad \mathbf n=\frac{\mathbf t}{|\mathbf t|}.$$

## 3. Rotating one site

Define $d_2=Wc_2$. The hopping becomes $\tau(c_1^\dagger d_2+\text{h.c.})$, with no spin dependence. Unitarity gives $d_2^\dagger d_2=c_2^\dagger c_2$, so $n_2$ is unchanged. So is the repulsion, because $n_{2\uparrow}n_{2\downarrow}=n_2(n_2-1)/2$. Hopping of a whole pair would also be unchanged, since $d_{2\downarrow}d_{2\uparrow}=(\det W)\,c_{2\downarrow}c_{2\uparrow}$ and $\det W=1$.

The problem is now the ordinary one, in which site 2 carries the rotated spin $\mathbf S_2'=\tfrac12d_2^\dagger\boldsymbol\sigma d_2$. With one electron per site, the states with parallel rotated spins cannot hop, by Pauli exclusion. For the other two, let $|20\rangle=c_{1\uparrow}^\dagger c_{1\downarrow}^\dagger|0\rangle$ and $|02\rangle=d_{2\uparrow}^\dagger d_{2\downarrow}^\dagger|0\rangle$. Moving the fermion operators into order gives, for the hopping operator $H_t$,

$$H_t\,c_{1\uparrow}^\dagger d_{2\downarrow}^\dagger|0\rangle=\tau(|20\rangle+|02\rangle),\qquad
H_t\,c_{1\downarrow}^\dagger d_{2\uparrow}^\dagger|0\rangle=-\tau(|20\rangle+|02\rangle).$$

The sum of the two states does not hop. Their normalized difference, the rotated singlet $S'$, hops with amplitude $\sqrt2\,\tau$ to each doubly occupied state. Three states thus keep the energy

$$E_T=\varepsilon_1+\varepsilon_2+V,$$

whatever the strength of $T$ and however unequal the sites. This is the unsplit triplet, and it is a triplet of $\mathbf S_1+\mathbf S_2'$, not of the true total spin.

For equal sites put $U'=U-V$. The singlet couples with strength $2\tau$ to $(|20\rangle+|02\rangle)/\sqrt2$, which lies $U'$ above $E_T$. Energies $\lambda$ measured from $E_T$ obey $\lambda(\lambda-U')=4\tau^2$. The lower root is $-J$, with

$$J=\tfrac12\left[\sqrt{U'^2+16\tau^2}-U'\right].$$

For $\tau\ll U'$ this is $4\tau^2/U'$. For $\tau\gg U'$ it tends to $2\tau-U'/2$. The triplet is unsplit in both limits.

## 4. The three exchange terms

On the four lowest states, with the ground state represented by its singly occupied part, the Hamiltonian is $E_T-J|S'\rangle\langle S'|$. A singlet projector equals $\tfrac14-\mathbf S_1\cdot\mathbf S_2'$, so

$$H_{\rm eff}=E_T-\tfrac J4+J\,\mathbf S_1\cdot\mathbf S_2'.$$

To return to true spins, take $\mathbf n=\hat z$. Since $\sigma_x$ anticommutes with $\sigma_z$,

$$W^\dagger\sigma_xW=\sigma_xe^{2i\theta\sigma_z}=\cos2\theta\,\sigma_x+\sin2\theta\,\sigma_y,$$

where $\sigma_x\sigma_z=-i\sigma_y$ was used. Likewise $W^\dagger\sigma_yW=\cos2\theta\,\sigma_y-\sin2\theta\,\sigma_x$, while $\sigma_z$ is unchanged. For general $\mathbf n$ this is

$$\mathbf S_2'=\cos2\theta\,\mathbf S_2+\sin2\theta\,\mathbf S_2\times\mathbf n+(1-\cos2\theta)\,\mathbf n(\mathbf n\cdot\mathbf S_2).$$

Up to a constant,

$$H_{\rm eff}=J\left[\cos2\theta\,\mathbf S_1\cdot\mathbf S_2+\sin2\theta\,\mathbf n\cdot(\mathbf S_1\times\mathbf S_2)+(1-\cos2\theta)(\mathbf n\cdot\mathbf S_1)(\mathbf n\cdot\mathbf S_2)\right].$$

Let $S$ be the ordinary singlet, $T_n$ the ordinary triplet state with zero spin along $\mathbf n$, and $T_\pm$ the other two triplet states.

**Isotropic term.** It puts all three triplet states at $\tfrac14J\cos2\theta$ and $S$ at $-\tfrac34J\cos2\theta$. It does not split the triplet.

**Antisymmetric term.** It couples $S$ to $T_n$ with strength $\tfrac12J\sin2\theta$ and leaves $T_\pm$ alone. With the first two terms, the $S$–$T_n$ levels are

$$-\tfrac14J\cos2\theta\pm\tfrac12J\sqrt{\cos^22\theta+\sin^22\theta}=-\tfrac14J\cos2\theta\pm\tfrac12J.$$

The upper one lies above $T_\pm$ by $\tfrac12J(1-\cos2\theta)=J\sin^2\theta$. This is the false splitting.

**Symmetric anisotropy.** The product $(\mathbf n\cdot\mathbf S_1)(\mathbf n\cdot\mathbf S_2)$ is $+\tfrac14$ in $T_\pm$ and $-\tfrac14$ in both $S$ and $T_n$. It raises $T_\pm$ relative to the $S$–$T_n$ pair by $\tfrac12J(1-\cos2\theta)=J\sin^2\theta$. The splitting closes.

For small $\theta$ the antisymmetric coefficient is first order in $\theta$ and the symmetric one second order, which makes the latter look negligible. But the antisymmetric term acts on the triplet energies through its square. Both effects are of order $\theta^2$.

## 5. The same balance in terms of hopping

For $\mathbf n=\hat z$, $d_{2\uparrow}^\dagger=e^{-i\theta}c_{2\uparrow}^\dagger$ and $d_{2\downarrow}^\dagger=e^{i\theta}c_{2\downarrow}^\dagger$. Inserting these in the rotated singlet gives

$$|S'\rangle=\cos\theta\,|S\rangle+i\sin\theta\,|T_n\rangle .$$

In the basis $(S,T_n)$, measured from $E_T$,

$$-J|S'\rangle\langle S'|=-J\begin{pmatrix}\cos^2\theta&-i\sin\theta\cos\theta\\ i\sin\theta\cos\theta&\sin^2\theta\end{pmatrix}.$$

The lower right entry says that $T_n$ can hop virtually, thanks to the spin-orbit part, and is lowered by $J\sin^2\theta$. The off-diagonal entry says that $T_n$ and $S$ reach the same doubly occupied states and so repel. The determinant is zero, so the upper eigenvalue is zero: repulsion returns $T_n$ to the level of $T_\pm$.

## 6. What time reversal contributes

Suppose $T$ is arbitrary, with singular values $s_1\ge s_2$. Separate unitary changes of spin basis on the two sites bring it to $h+a\sigma_z$, where $h=(s_1+s_2)/2$ and $a=(s_1-s_2)/2$. Take equal sites without pair hopping. The part $h$ acts on the singlet as before. Applying $a\sigma_z$ to the zero-projection triplet state gives $\sqrt2\,a(|02\rangle-|20\rangle)$: the two amplitudes now have opposite signs. That state reaches a doubly occupied combination which the singlet does not use, so nothing pushes it back. It drops by

$$\tfrac12\left[\sqrt{U'^2+16a^2}-U'\right]\approx\frac{4a^2}{U'}\quad(a\ll U').$$

Time reversal makes the singular values equal, so $a=0$. What protects the triplet is that both doubly occupied states couple to one and the same spin state.

## 7. Numbers for a close silicon pair

Take two Pb-type dangling bonds, each on a silicon atom at a Si/SiO₂ interface, 0.77 nm apart. Rough or assumed values are $U=0.55$ eV, $t_0=10$ meV, $|\mathbf t|=0.10$ meV and a mean relative permittivity of 7.8. The screened point-charge repulsion is $V=0.240$ eV, so $U'=0.310$ eV.

The tilt is $\theta\approx0.10/10=0.010$. The estimate $4\tau^2/U'=4(10\ \text{meV})^2/(310\ \text{meV})$ is 1.29 meV, and the full formula gives $J=1.284$ meV. The two anisotropic exchange coefficients, followed by the two energy shifts of $T_n$ from section 5, are:

- antisymmetric exchange: $J\sin2\theta=25.7$ μeV;
- symmetric anisotropy: $J(1-\cos2\theta)=0.257$ μeV;
- virtual-hopping shift of $T_n$: $-J\sin^2\theta=-0.128$ μeV;
- repulsion from $S$: about $(12.84\ \text{μeV})^2/(1284\ \text{μeV})=+0.128$ μeV.

The two energy shifts cancel, and diagonalizing the full two-electron model gives zero to the printed digits. The antisymmetric coefficient is a hundred times the symmetric one, yet each contributes 0.128 μeV to the triplet splitting, with opposite signs.

If the 0.10 meV were a real $\sigma_z$ part of the hopping, the splitting would be $4(0.10\ \text{meV})^2/(310\ \text{meV})=0.129$ μeV. The magnitude of the matrix element is the same; its behaviour under time reversal decides.

An in-plane electric field of 0.1 MV/cm along the pair axis detunes the sites by $\delta=7.7$ meV. To second order in $\tau$, the two virtual processes cost $U'\pm\delta$, so

$$J\approx2\tau^2\left(\frac1{U'+\delta}+\frac1{U'-\delta}\right)=\frac{4\tau^2}{U'}\,\frac1{1-(\delta/U')^2}.$$

The last factor is 1.0006, in line with the computed rise from 1.2841 to 1.2849 meV. The triplet stays unsplit.

## 8. A magnetic field reveals the rotation

Let $b=g\mu_BB$, with equal isotropic $g$ on both sites, $b\ll J$, and the field at angle $\alpha$ to $\mathbf n$. In the rotated description site 2 sees the field turned by $2\theta$ about $\mathbf n$. Within the triplet each spin acts as half the total, so the effective field is the mean of the two. Its component along $\mathbf n$ is $b\cos\alpha$. The perpendicular parts, of length $b\sin\alpha$ and at angle $2\theta$ to each other, average to $b\sin\alpha\cos\theta$. Hence

$$g_{\rm eff}=g\sqrt{\cos^2\alpha+\sin^2\alpha\cos^2\theta}.$$

Half the difference of the fields, $b\sin\alpha\sin\theta$, couples the triplet to the ground state; the small doubly occupied part of that state reduces this slightly.

At 0.35 T perpendicular to $\mathbf n$, with $g=2.0$, $b=40.5$ μeV. The relative reduction of $g$ is $5\times10^{-5}$ and the coupling is $40.5\times0.010=0.405$ μeV. The change of $g$ is about $10^{-4}$, far below a typical site $g$ shift of several $10^{-3}$, so it would be hard to isolate.

## 9. Weighing what the model leaves out

The rotation hides spin-orbit hopping as long as nothing else fixes the relative orientation of the two spin frames. The effects below are added one at a time. All but the isotropic nuclear coupling can fix it. That coupling splits the triplet by itself but leaves the rotation hidden, because the nuclear spin can be rotated along with its site.

**Dipolar coupling.** With $C=\mu_0(g\mu_B)^2/(4\pi r^3)$, the energy is $C[\mathbf S_1\cdot\mathbf S_2-3S_{1r}S_{2r}]$, where $r$ labels the pair axis. In the triplet $S_{1r}S_{2r}=\pm\tfrac14$, which gives a splitting $\tfrac32C$ for small $\theta$. For point dipoles 0.77 nm apart it is 0.71 μeV, or 171 MHz: 5.5 times the false spin-orbit splitting. This ratio depends on the assumed hopping: at the same $\theta$ and $t_0=30$ meV, $J$ is 11 meV and the ratio falls to 0.6.

**A ²⁹Si nucleus.** An isotropic coupling $A\,\mathbf S_1\cdot\mathbf I$ acts in the triplet as $\tfrac12A\,\mathbf S\cdot\mathbf I$. For $S=1$ and $I=\tfrac12$, $\mathbf S\cdot\mathbf I$ is $\tfrac12$ or $-1$, so the spread is $\tfrac34A$. A rough 10 mT gives 0.87 μeV. The coupling in a real Pb centre is anisotropic, so this number only sets the scale. With 4.7 % abundance, 9.2 % of pairs have at least one such nucleus on their two sites.

**Direct exchange.** Add $-J_F\mathbf S_1\cdot\mathbf S_2$. The states $T_\pm$ shift by $-J_F/4$. The third triplet state, $\cos\theta\,T_n+i\sin\theta\,S$, contains the ordinary singlet with weight $\sin^2\theta$ and lies higher by $J_F\sin^2\theta$. For an assumed $J_F=0.1J$ this is 0.0128 μeV. The diagonalization gives 0.0143 μeV, because the same term also couples this state to the ground state with strength $J_F\sin\theta\cos\theta$ across a gap of about $J-J_F$. That adds $0.1\times0.0128/0.9=0.0014$ μeV. The total, about $J_F\sin^2\theta\,J/(J-J_F)$, grows quickly with $J_F$: it is 0.128 μeV at $J_F=0.5J$ and 1.1 μeV at $J_F=0.9J$, above the dipolar value.

**Unequal assisted hopping.** Let $t_0$ become $t_0+X$ when site 1 is already occupied. The two doubly occupied states then select slightly different singlets. In the basis $(S,T_n)$ the second-order lowering is $2/U'$ times the sum of projectors built from the unnormalized vectors $(t_0+X,i|\mathbf t|)$ and $(t_0,i|\mathbf t|)$. The sum has determinant $X^2|\mathbf t|^2$ and trace $\tau_1^2+\tau_2^2$, the squared lengths. Its small eigenvalue is nearly their ratio, so the splitting is about $2X^2|\mathbf t|^2/[U'(\tau_1^2+\tau_2^2)]$. For $X=1$ meV it is 0.29 neV, which is negligible here.

**Excited orbitals.** A second orbital on a site admits spin-orbit mixing that one rotation need not remove. The scale $(\Delta g/g)^2J$, with $\Delta g=0.006$, is 0.012 μeV. This is a dimensional scale, not a bound, since exchange through the excited orbital may differ greatly from $J$. If hopping into that orbital is much stronger than $t_0$, the splitting can be far larger and may even rival the dipolar one.

## 10. The real interface

Pb centres are silicon dangling bonds at the oxide interface, and a repulsion of about half an electronvolt is typical. A separation of 0.77 nm is closer than typical: an areal density $n_A$ of $10^{12}$ to $10^{13}$ cm⁻² gives a length $n_A^{-1/2}$ of roughly 10 to 3 nm. If the bonds are placed at random on a continuous plane, which ignores the discrete lattice sites, one has a neighbour within $r=0.77$ nm with probability $1-e^{-\pi r^2n_A}$, which is about 2 % at the lower density and 17 % at the upper. Such close pairs are a minority, but not always a rare one. The two hopping amplitudes are assumptions, and $J$ scales nearly as $\tau^2$ as long as $\tau\ll U'$. At 300 K, with the Fermi level midway between its charging levels, an isolated bond is charged with probability $2.4\times10^{-5}$, so single occupation is a good assumption for the pair too, provided a neutral neighbour does not shift these levels. This requires counting the intersite repulsion from the neutral state, as $V(n_1-1)(n_2-1)$, which leaves the two-electron level spacings unchanged and gives a charged pair with probability about $5\times10^{-5}$. With $Vn_1n_2$ taken literally and the same Fermi level, the pair would be charged about 21 % of the time. Since $kT=25.9$ meV far exceeds $J$, a neutral pair is in the triplet 74 % of the time, close to the statistical three quarters. This rests on the assumed $t_0$: at $t_0=50$ meV, $J$ is 29 meV and the fraction drops to 49 %. The assumption that fails most clearly is the absence of magnetic coupling between the spins: it moves the zero-field splitting from zero to about 0.7 μeV in the point-dipole estimate, which is itself rough for extended orbitals this close.

If these rough estimates hold, including the uncertain one for excited orbitals, a measured zero-field splitting of such a pair would mainly reflect dipolar and, where present, nuclear coupling. This needs the small assumed hopping and $J_F\ll J$. The bare model of section 2 gives no splitting at all, whatever $|\mathbf t|$. With dipolar coupling as the only addition, $|\mathbf t|$ changes the splitting at relative order $\theta^2$, here up to about $10^{-4}$. With direct exchange as well, the change for $\mathbf n$ along the pair axis is 2 % at $J_F=0.1J$ and 18 % at $J_F=0.5J$. The splitting can thus depend on $|\mathbf t|$, but through terms such as $J_F$ that must be known separately, and not as $J\sin^2\theta$. The values used here are collected in the numerical output below.

## Numbers as computed

```
INPUTS (rough typical or assumed values)
separation r = 0.77 nm
on-site repulsion U = 0.55 eV
mean relative permittivity = 7.8
spin-independent hopping t0 = 10.0 meV
spin-orbit hopping |t| = 0.10 meV
g factor = 2.0
RESULTS
intersite repulsion V = 0.2398 eV
U - V = 0.3102 eV
tau = 10.00050 meV
theta = 0.010000 rad
J = 1.2841 meV
isotropic exchange = 1.2839 meV
antisymmetric exchange = 25.680 ueV
symmetric anisotropy = 0.2568 ueV
virtual-hopping shift of T_n = -0.1284 ueV
singlet-T_n coupling = 12.840 ueV
push back by singlet = 0.1284 ueV
false splitting, anisotropy dropped = 0.1284 ueV
  the same = 31.0 MHz
true splitting = 0.000000 ueV
splitting if |t| were a real sigma_z part = 0.1289 ueV
IN-PLANE ELECTRIC FIELD
field = 0.1 MV/cm
site detuning = 7.70 meV
J in field = 1.2849 meV
triplet splitting in field = 0.000000 ueV
MAGNETIC FIELD perpendicular to n
B = 0.35 T
Zeeman energy g muB B = 40.52 ueV
g reduction 1 - cos(theta) = 5.00e-05
singlet-triplet coupling = 0.405 ueV
NEGLECTED EFFECTS
dipolar splitting = 0.7055 ueV
  the same = 170.6 MHz
dipolar / false splitting = 5.49
assumed direct exchange J_F = 0.1284 meV
direct-exchange splitting = 0.0143 ueV
assumed one-way assisted hopping = 1.0 meV
assisted-hopping splitting = 0.292 neV
assumed g shift = 0.006
excited-orbital scale (order only) = 0.0116 ueV
assumed 29Si hyperfine constant = 10 mT
hyperfine spread, one 29Si = 0.868 ueV
assumed 29Si abundance = 4.7 %
pairs with at least one 29Si = 9.2 %
temperature = 300 K
kT = 25.85 meV
charged fraction, one bond, midway Fermi level = 2.4e-05
triplet population of neutral pair = 0.741
```
